\section{Fabry--Perot transmission of a coherent double barrier}

\subsection{Premises and conventions}

An electron moves along $x$ in a semiconductor wire with a single transverse subband and a uniform effective mass $m$. Two delta barriers stand at $x=0$ and $x=w>0$, so that the Hamiltonian is
\begin{equation}
H=-\frac{\hbar^2}{2m}\frac{d^2}{dx^2}+\lambda_1\,\delta(x)+\lambda_2\,\delta(x-w),
\qquad \lambda_1,\lambda_2>0 .
\label{eq:H}
\end{equation}
The strengths $\lambda_j$ have the dimension of energy times length. The Hamiltonian is static and contains no other degree of freedom, so the motion is phase coherent and the energy $E$ is conserved. Energies are measured from the subband edge, and $E=\hbar^2k^2/2m$ with $k>0$. The time factor is $e^{-iEt/\hbar}$, hence $e^{ikx}$ travels to the right. The wave number is the same on both sides of the structure, so the transmission probability is the squared modulus of the transmitted amplitude for an incident wave of unit amplitude.

\subsection{One delta barrier}

Consider first a single barrier of strength $\lambda_j$ at $x=0$. For incidence from the left,
\begin{equation}
\psi(x)=\begin{cases} e^{ikx}+r_j e^{-ikx}, & x<0,\\ t_j e^{ikx}, & x>0 .\end{cases}
\end{equation}
The wave function is continuous, which gives $1+r_j=t_j$. Integrating the Schr\"odinger equation from $-\eta$ to $\eta$ and letting $\eta\to0$ removes the term $E\int\psi\,dx$ and leaves the jump condition
\begin{equation}
\psi'(0^+)-\psi'(0^-)=\frac{2m\lambda_j}{\hbar^2}\,\psi(0)=2k\beta_j\,\psi(0),
\qquad \beta_j=\frac{m\lambda_j}{\hbar^2k}.
\label{eq:jump}
\end{equation}
Inserting the waves and dividing by $k$ gives $i t_j-i(1-r_j)=2\beta_jt_j$. With $r_j=t_j-1$ this becomes $2i(t_j-1)=2\beta_jt_j$, whose solution is
\begin{equation}
t_j=\frac{1}{1+i\beta_j},\qquad r_j=-\frac{i\beta_j}{1+i\beta_j}.
\label{eq:single}
\end{equation}
The probabilities are therefore
\begin{equation}
T_j=\frac{1}{1+\beta_j^2},\qquad R_j=\frac{\beta_j^2}{1+\beta_j^2},\qquad T_j+R_j=1 .
\label{eq:TR}
\end{equation}
To find the reflection phase, write $-i=e^{-i\pi/2}$ and $1+i\beta_j=\sqrt{1+\beta_j^2}\,e^{i\arctan\beta_j}$. Then
\begin{equation}
r_j=\sqrt{R_j}\,e^{i\varphi_j},\qquad \varphi_j=-\frac{\pi}{2}-\arctan\beta_j .
\label{eq:phase}
\end{equation}
The barrier is symmetric under reflection about its own position, so the same $t_j$ and $r_j$ hold for incidence from the right. For the barrier at $x=w$ they relate amplitudes evaluated at $x=w$.

\subsection{Sum over multiple reflections}

Let a wave of unit amplitude arrive at $x=0$ from the left. The part that enters the cavity has amplitude $t_1$, and it reaches the second barrier with amplitude $t_1e^{ikw}$. There a part $t_1t_2e^{ikw}$ leaves the structure. The remainder is reflected with factor $r_2$, crosses the cavity with factor $e^{ikw}$, is reflected at the first barrier with factor $r_1$, and crosses again with factor $e^{ikw}$. Each round trip thus multiplies the amplitude at the second barrier by
\begin{equation}
q=r_1r_2e^{2ikw}=\sqrt{R_1R_2}\;e^{i\theta},
\qquad \theta=2kw+\varphi_1+\varphi_2 .
\label{eq:q}
\end{equation}
Since $\beta_j$ is finite, $R_j<1$ and $|q|<1$. The geometric series over the number $n$ of round trips converges, and the total transmitted amplitude at $x=w$ is
\begin{equation}
t=t_1t_2e^{ikw}\sum_{n=0}^{\infty}q^n=\frac{t_1t_2e^{ikw}}{1-r_1r_2e^{2ikw}} .
\label{eq:t}
\end{equation}
Define $g=\sqrt{R_1R_2}$, so that $0<g<1$. The squared modulus of the denominator is $|1-ge^{i\theta}|^2=1+g^2-2g\cos\theta$, and hence
\begin{equation}
T=\frac{T_1T_2}{1+R_1R_2-2\sqrt{R_1R_2}\cos\theta},
\qquad
\theta=2kw-\pi-\arctan\beta_1-\arctan\beta_2 .
\label{eq:FP}
\end{equation}

\subsection{Confirmation by direct matching}

The stationary scattering state must satisfy the continuity and jump conditions at both barriers. Write it as
\begin{equation}
\psi(x)=\begin{cases} e^{ikx}+r e^{-ikx}, & x<0,\\ Ae^{ikx}+Be^{-ikx}, & 0<x<w,\\ Fe^{ik(x-w)}, & x>w .\end{cases}
\end{equation}
At $x=w$ the two conditions are
\begin{equation}
Ae^{ikw}+Be^{-ikw}=F,\qquad Ae^{ikw}-Be^{-ikw}=(1+2i\beta_2)F .
\end{equation}
Half their sum and half their difference give
\begin{equation}
A=(1+i\beta_2)e^{-ikw}F,\qquad B=-i\beta_2e^{ikw}F .
\label{eq:AB}
\end{equation}
At $x=0$ the conditions are
\begin{equation}
1+r=A+B,\qquad 1-r=A-B+2i\beta_1(A+B).
\end{equation}
Half their sum eliminates $r$ and yields $1=(1+i\beta_1)A+i\beta_1B$. Inserting \eqref{eq:AB} and solving for $F$ gives
\begin{equation}
F=\frac{e^{ikw}}{(1+i\beta_1)(1+i\beta_2)+\beta_1\beta_2e^{2ikw}} .
\label{eq:F}
\end{equation}
Multiply numerator and denominator by $t_1t_2$. From \eqref{eq:single}, $t_1t_2(1+i\beta_1)(1+i\beta_2)=1$ and $\beta_1\beta_2t_1t_2=-r_1r_2$, so \eqref{eq:F} turns into \eqref{eq:t}. The sum over reflections is therefore the amplitude of the stationary state.

\subsection{Maxima and minima}

Keep the energy fixed and vary the spacing $w$. Then $\beta_j$, $T_j$ and $R_j$ are constant, and $\theta$ is linear in $w$. With $\cos\theta=1-2\sin^2(\theta/2)$ the transmission reads
\begin{equation}
T=\frac{T_1T_2}{(1-g)^2+4g\sin^2(\theta/2)} .
\label{eq:airy}
\end{equation}
The denominator is smallest when $\theta$ is an even multiple of $\pi$ and largest when it is an odd multiple. This gives
\begin{equation}
T_{\max}=\frac{T_1T_2}{(1-\sqrt{R_1R_2})^2},\qquad
T_{\min}=\frac{T_1T_2}{(1+\sqrt{R_1R_2})^2}.
\label{eq:ext}
\end{equation}
The maxima lie at
\begin{equation}
w_n=\frac{(2n-1)\pi+\arctan\beta_1+\arctan\beta_2}{2k},\qquad n=1,2,\dots
\label{eq:wn}
\end{equation}
Smaller integers $n$ are excluded: the two arctangents add up to less than $\pi$, so these integers would give $w<0$. Neighbouring maxima are $\pi/k$ apart, with a minimum halfway between them.

If instead the energy is varied at fixed $w$, then $T_1$, $T_2$ and the reflection phases change with $k$. Equation \eqref{eq:FP} still holds at each energy, and $T$ lies between the values \eqref{eq:ext} evaluated at that energy.

The height of the maximum follows from the identity
\begin{equation}
T_1T_2=(1-R_1)(1-R_2)=(1-g)^2-\bigl(\sqrt{R_1}-\sqrt{R_2}\bigr)^2 ,
\end{equation}
which is verified by expanding both sides. Division by $(1-g)^2$ gives
\begin{equation}
T_{\max}=1-\left(\frac{\sqrt{R_1}-\sqrt{R_2}}{1-\sqrt{R_1R_2}}\right)^2 .
\label{eq:unity}
\end{equation}
Transmission at the maximum is complete if and only if $R_1=R_2$, which for delta barriers means $\lambda_1=\lambda_2$.

\subsection{Opaque barriers}

Let $T_1$ and $T_2$ both tend to zero, and let $\tau$ be the larger of the two. Since $\sqrt{R_j}=\sqrt{1-T_j}=1-T_j/2+O(\tau^2)$,
\begin{equation}
1-g=\frac{T_1+T_2}{2}+O(\tau^2),\qquad 1+g=2+O(\tau).
\label{eq:expand}
\end{equation}
The sum $T_1+T_2$ is at least $\tau$, so the relative correction to the first expression is $O(\tau)$. Inserting \eqref{eq:expand} in \eqref{eq:ext} gives
\begin{equation}
T_{\max}=\frac{4T_1T_2}{(T_1+T_2)^2}\,[1+O(\tau)],\qquad
T_{\min}=\frac{T_1T_2}{4}\,[1+O(\tau)] .
\label{eq:opaque}
\end{equation}
The leading terms are also bounds for barriers of any opacity. The inequality of arithmetic and geometric means, $g\le(R_1+R_2)/2$, implies $1-g\ge(T_1+T_2)/2$, while $g<1$ implies $1+g<2$. Therefore
\begin{equation}
T_{\max}\le\frac{4T_1T_2}{(T_1+T_2)^2},\qquad T_{\min}>\frac{T_1T_2}{4}.
\label{eq:bounds}
\end{equation}
For delta barriers $T_j=\beta_j^{-2}[1+O(\beta_j^{-2})]$ as $\beta_j\to\infty$. At a fixed ratio $\lambda_1/\lambda_2=\beta_1/\beta_2$ the maximum consequently tends to
\begin{equation}
T_{\max}\to\frac{4\lambda_1^2\lambda_2^2}{(\lambda_1^2+\lambda_2^2)^2},
\label{eq:ratio}
\end{equation}
a value set by the ratio of the strengths. The minimum tends to zero in the same limit.

\subsection{Width of the maximum and phase average}

By \eqref{eq:airy}, $T=T_{\max}/2$ where $4g\sin^2(\theta/2)=(1-g)^2$. If $1-g<2\sqrt g$, this equation has one solution on each side of a maximum before the neighbouring minimum. The full width at half maximum in $\theta$, and the corresponding width in $w$, are
\begin{equation}
\Delta\theta=4\arcsin\frac{1-g}{2\sqrt g},\qquad \Delta w=\frac{\Delta\theta}{2k}.
\label{eq:width}
\end{equation}
For opaque barriers, \eqref{eq:expand} and $\arcsin s=s+O(s^3)$ give $\Delta\theta=(T_1+T_2)[1+O(\tau)]$.

The average of $T$ over one period of $\theta$, which is an average over a range $\pi/k$ of spacings at fixed energy, follows from the double series
\begin{equation}
\frac{1}{|1-ge^{i\theta}|^2}=\sum_{n,l=0}^{\infty}g^{n+l}e^{i(n-l)\theta}.
\end{equation}
It converges absolutely and uniformly in $\theta$, so it may be averaged term by term. The terms with $n\ne l$ average to zero, and
\begin{equation}
\langle T\rangle=T_1T_2\sum_{n=0}^{\infty}(R_1R_2)^n=\frac{T_1T_2}{1-R_1R_2}=\frac{T_1T_2}{T_1+T_2-T_1T_2}.
\label{eq:avg}
\end{equation}
The series in \eqref{eq:avg} adds the probabilities of the individual paths instead of their amplitudes. The maxima and minima of $T$ thus come from the interference terms $n\neq l$.

\subsection{Numerical illustration}

Take a model semiconductor wire with an assumed effective mass of 0.1 free-electron masses and assumed barrier strengths $\lambda_1=$ 1.5 eV\,nm and $\lambda_2=$ 1.0 eV\,nm. The electron energy is 50 meV, and the spacing $w$ is varied.

The wave number is $k=\sqrt{2mE}/\hbar=$ 0.362 nm$^{-1}$. Equation \eqref{eq:jump} gives $\beta_1=$ 5.43 and $\beta_2=$ 3.62, and \eqref{eq:TR} gives $T_1=$ 0.0328 and $T_2=$ 0.0708. The geometric mean of the reflection probabilities is $g=$ 0.9480.

By \eqref{eq:wn} the first maximum lies at $w_1=$ 8.05 nm, and the next minimum at $w_1+\pi/2k=$ 12.4 nm. The transmission at these spacings and its average over a period are listed below, together with the leading terms for opaque barriers.
\begin{center}
\begin{tabular}{lll}
\hline
Quantity & Full expression & Opaque leading term\\
\hline
$T_{\max}$ & 0.859 & 0.865\\
$T_{\min}$ & 6.11 × 10⁻⁴ & 5.80 × 10⁻⁴\\
$\langle T\rangle$ & 0.0229 & 0.0224\\
$\Delta\theta$ & 0.107 & 0.104\\
\hline
\end{tabular}
\end{center}
The leading term for $\langle T\rangle$ is $T_1T_2/(T_1+T_2)$, obtained from \eqref{eq:avg} by dropping $T_1T_2$ against $T_1+T_2$. The leading terms for $T_{\max}$ and $T_{\min}$ lie above and below the full values, respectively, as \eqref{eq:bounds} requires. The width \eqref{eq:width} corresponds to $\Delta w=$ 0.147 nm.

At the first maximum the model wire transmits with a probability larger than that of either barrier alone. The limiting value \eqref{eq:ratio} for this ratio of strengths is 0.852.